# Density-gradient potential for electron accumulation at an oxide–insulator interface: test program

```python
"""Density-gradient theory of an electron accumulation layer.

Result under test: for a parabolic band of mass m the free energy to second
order in gradients is  f0(n) + hbar^2 lam |grad n|^2 / (8 m n),  with
lam = n n'' / (3 n'^2), primes being derivatives of the uniform-gas density
with respect to chemical potential.  For constant lam its variation is the
potential  V_Q = -lam hbar^2/(2m) (sqrt n)''/sqrt n.
At hard walls the force balance is
  lam hbar^2/(2m) [ (sqrt n)'(0)^2 - (sqrt n)'(L)^2 ] = V'(0)^2/(2c),
c = e^2/permittivity; the Schroedinger-Poisson density obeys it with lam = 1.
V: electron potential energy, eta: chemical potential, in units of kT and
from the band edge, of a uniform gas with the local density; it equals
(mu - V)/kT only without the gradient term.  Fermi level mu = 0 in the
device part.  Device units: eV and nm.  Uniform-gas tests: hbar = m = kT = 1.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# ---------- Fermi-Dirac integral of order 1/2 and its three derivatives ----
T_STEP = 0.05
T_NODES = np.arange(1, 181) * T_STEP
T_WEIGHT = 4 / np.sqrt(np.pi) * T_STEP * T_NODES**2


def fermi(eta):
    f = expit(np.atleast_1d(eta)[:, None] - T_NODES**2)
    g = f * (1 - f)
    return (f @ T_WEIGHT, g @ T_WEIGHT, (g * (1 - 2 * f)) @ T_WEIGHT,
            (g * (1 - 6 * f + 6 * f * f)) @ T_WEIGHT)


def lam_local(eta):
    f0, f1, f2, _ = fermi(eta)
    return f0 * f2 / (3 * f1**2)


eta_table = np.arange(-40, 25.01, 0.05)
eta_of_log = CubicSpline(np.log(fermi(eta_table)[0]), eta_table)
eta_slope = eta_of_log.derivative()
NC_UNIT = 2 / (2 * np.pi)**1.5


# ---------- test 1: coefficient from the static density response ----------
def lam_from_response(eta):
    kmax = np.sqrt(2 * (max(eta, 0) + 40))
    opts = dict(epsabs=1e-13, epsrel=1e-11, limit=300)

    def occ(k):
        return expit(eta - k * k / 2)

    n = quad(lambda k: k * k * occ(k), 0, kmax, **opts)[0] / np.pi**2
    chi0 = quad(occ, 0, kmax, **opts)[0] / np.pi**2

    def coefficient(q):
        def integrand(k):
            return k * occ(k) * np.log(abs((k + q / 2) / (k - q / 2)))
        total = (quad(integrand, 0, q / 2, **opts)[0]
                 + quad(integrand, q / 2, kmax, **opts)[0])
        chi = total / (np.pi**2 * q)
        return (1 / chi - 1 / chi0) * 4 * n / q**2

    return n, (4 * coefficient(0.1) - coefficient(0.2)) / 3


print("Gradient coefficient lam: response integral | formula")
for eta in (-5.0, 1.0, 6.0):
    n_def, lam_def = lam_from_response(eta)
    lam_formula = lam_local(eta)[0]
    assert abs(n_def / (NC_UNIT * fermi(eta)[0][0]) - 1) < 1e-8
    assert abs(lam_def - lam_formula) < 3e-4
    print(f"  eta={eta:4.1f}: {lam_def:.5f} | {lam_formula:.5f}")


# ---------- test 2: V_Q from exact densities in a cosine potential --------
def cosine_error(period, mu, constant_third):
    """Largest error of V_Q relative to its own largest value."""
    top = int(np.ceil(11 * period / (2 * np.pi)))
    k = 2 * np.pi / period * np.arange(-top, top + 1)
    energy, coef = eigh_tridiagonal(k**2 / 2, np.full(2 * top, 0.5))
    points = 512
    x = period * np.arange(points) / points
    psi = np.exp(1j * np.outer(x, k)) @ coef / np.sqrt(period)
    n = abs(psi)**2 @ (np.logaddexp(0, mu - energy) / np.pi)
    eta = eta_of_log(np.log(n / NC_UNIT))
    for _ in range(2):
        f0, f1, _, _ = fermi(eta)
        eta = eta - (f0 - n / NC_UNIT) / f1
    exact = mu - np.cos(2 * np.pi * x / period) - eta
    wave = 2 * np.pi * np.fft.fftfreq(points, period / points)

    def derivative(y, order):
        return np.fft.ifft((1j * wave)**order * np.fft.fft(y)).real

    if constant_third:
        root = np.sqrt(n)
        v_q = -derivative(root, 2) / (6 * root)
    else:
        d1, d2, d3 = (NC_UNIT * f for f in fermi(eta)[1:])
        g = d2 / (24 * d1**2)
        dg_dn = (d3 / d1**2 - 2 * d2**2 / d1**3) / (24 * d1)
        v_q = -dg_dn * derivative(n, 1)**2 - 2 * g * derivative(n, 2)
    return np.max(abs(exact - v_q)) / np.max(abs(v_q))


err_short = cosine_error(20.0, 1.0, False)
err_long = cosine_error(40.0, 1.0, False)
err_dilute = cosine_error(40.0, -8.0, True)
assert err_long < 0.03 and 3 < err_short / err_long < 5
assert err_dilute < 0.02
print("V_Q error, cosine potential of amplitude kT, mu=kT unless dilute:")
print(f"  period 20: {100*err_short:.3f} %, 40: {100*err_long:.3f} %"
      " (length unit hbar/sqrt(m kT))")
print(f"  dilute gas, lam=1/3, period 40: {100*err_dilute:.3f} %")

# ---------- device: rough parameters of amorphous In-Ga-Zn oxide on SiO2 --
mass, eps_film, eps_ins, temp, length = 0.34, 10.0, 3.9, 300.0, 15.0
h = 0.02
hb2 = C.hbar**2 / C.m_e / C.e * 1e18
kin = hb2 / (2 * mass)
kT = C.k * temp / C.e
c = C.e / C.epsilon_0 * 1e9 / eps_film
Nc = 2 * (kT * mass / (2 * np.pi * hb2))**1.5
n2d = mass * kT / (np.pi * hb2)
size = int(round(length / h)) - 1
x = h * np.arange(1, size + 1)
lap_diag = np.full(size, -2.0)
lap_diag[[0, -1]] = -1.0
lap_diag /= h**2
off = np.full(size - 1, 1 / h**2)


def poisson_residual(V, n, field):
    flux = np.diff(V) / h**2
    r = c * n
    r[:-1] += flux
    r[1:] -= flux
    r[0] -= field / h
    return r


def solve_poisson(V, density, field):
    V = V.copy()
    for _ in range(400):
        n, dn = density(V)
        band = np.zeros((3, size))
        band[0, 1:] = off
        band[1] = lap_diag + c * dn
        band[2, :-1] = off
        step = solve_banded((1, 1), band, -poisson_residual(V, n, field))
        biggest = np.max(abs(step))
        V += step * min(1, 0.1 / biggest) if biggest > 0 else 0
        if biggest < 1e-9:
            return V
    raise RuntimeError("Poisson iteration did not converge")


def classical_density(V):
    f0, f1, _, _ = fermi(-V / kT)
    return Nc * f0, -Nc * f1 / kT


def schroedinger_poisson(V, field):
    for _ in range(100):
        E, psi = eigh_tridiagonal(2 * kin / h**2 + V, -kin * off,
                                  select='i', select_range=(0, 39))
        prob = psi**2 / h
        V_old = V

        def density(W):
            a = -(E[None, :] + (W - V_old)[:, None]) / kT
            return (n2d * np.sum(prob * np.logaddexp(0, a), axis=1),
                    -n2d / kT * np.sum(prob * expit(a), axis=1))

        V = solve_poisson(V_old, density, field)
        if np.max(abs(V - V_old)) < 1e-7:
            return density(V)[0], V, E
    raise RuntimeError("Schroedinger-Poisson did not converge")


def density_gradient(lam, root, V, field):
    root, V = root.copy(), V.copy()
    stiff = lam * kin
    for _ in range(300):
        log_n = np.log(root**2 / Nc)
        w = kT * eta_of_log(log_n) + V
        lap = -2 * root
        lap[1:] += root[:-1]
        lap[:-1] += root[1:]
        r = np.concatenate([-stiff * lap / h**2 + w * root,
                            poisson_residual(V, root**2, field)])
        main = 2 * stiff / h**2 + w + 2 * kT * eta_slope(log_n)
        J = bmat([[diags([-stiff * off, main, -stiff * off], [-1, 0, 1]),
                   diags([root], [0])],
                  [diags([2 * c * root], [0]),
                   diags([off, lap_diag, off], [-1, 0, 1])]], format='csc')
        step = spsolve(J, -r)
        ds, dV = step[:size], step[size:]
        shrink = max(1, np.max(-ds / root) / 0.7, np.max(abs(dV)) / 0.1)
        root += ds / shrink
        V += dV / shrink
        if max(np.max(abs(ds)) / np.max(root), np.max(abs(dV))) < 1e-8:
            return root, V
    raise RuntimeError("density-gradient iteration did not converge")


print(f"Film: mass {mass} m_e, permittivity {eps_film}, {length} nm, "
      f"{temp:.0f} K, kT={kT:.5f} eV")
print(f"Band density of states Nc={Nc*1e21:.3e} cm^-3")
smooth = np.sqrt(hb2 / (12 * mass * kT))
print(f"Dilute smoothing length {smooth:.3f} nm at {temp:.0f} K, "
      f"{smooth*np.sqrt(temp/350):.3f} nm at 350 K")

for sheet_cm in (1e12, 5e12):
    sheet = sheet_cm * 1e-14
    field = c * sheet
    V_cl = solve_poisson(np.full(size, -0.05), classical_density, field)
    n_cl = classical_density(V_cl)[0]
    n_sp, V_sp, levels = schroedinger_poisson(V_cl, field)
    models = {"classical": (n_cl, V_cl, None),
              "Schr.-Poisson": (n_sp, V_sp, 1.0)}
    root, V = np.sqrt(n_sp), V_sp
    for half_power in range(5):
        lam = 3.0**(-half_power / 2)
        root, V = density_gradient(lam, root, V, field)
        if half_power % 2 == 0:
            name = ("DG lam=1", "DG lam=1/3", "DG lam=1/9")[half_power // 2]
            models[name] = (root**2, V, lam)
    print(f"Sheet {sheet_cm:.0e} cm^-2 = {sheet_cm*C.e*1e6:.3f} uC/cm2, "
          f"film field {10*field:.3f} MV/cm")
    validity = hb2 * field**2 / (24 * mass * kT**3)
    print(f"  dilute-gas expansion measure at wall {validity:.3f}")
    print("  model: centroid nm, peak at nm, highest grid-point density cm^-3, "
          "E_F-edge eV, distance %")
    centroid, distance = {}, {}
    for name, (n, V, lam) in models.items():
        # classical cells start at the wall, half a step left of the nodes;
        # the classical peak lies at the wall, but the density printed for it
        # is that of the first cell centre, and the classical distance
        # compares densities half a step apart
        shift = h / 2 if lam is None else 0.0
        wall_gap = h / 2 if lam is None else h
        assert abs(np.sum(n) * h / sheet - 1) < 1e-5
        centroid[name] = np.sum(n * (x - shift)) * h / sheet
        distance[name] = np.sum(abs(n - n_sp)) * h / sheet
        peak = np.argmax(n)
        peak_x = 0.0 if lam is None and peak == 0 else x[peak] - shift
        edge = -(V[0] - wall_gap * field)
        print(f"  {name:13s}: {centroid[name]:.3f}, {peak_x:.2f}, "
              f"{n[peak]*1e21:.3e}, {edge:.4f}, {100*distance[name]:.1f}")
        if lam is not None:
            balance = lam * kin * (n[0] - n[-1]) / h**2
            assert abs(balance / (field**2 / (2 * c)) - 1) < 0.01
    n_dg = models["DG lam=1/3"][0]
    assert np.argmax(n_cl) == 0 and np.argmax(n_dg) > 5
    assert np.max(n_dg) < np.max(n_cl)
    assert distance["DG lam=1/3"] < distance["classical"]
    print(f"  wall curvature of n, DG(1/3)/Schr.: {n_dg[0]/n_sp[0]:.3f}; "
          f"back/front Schr. {n_sp[-1]/n_sp[0]:.4f}")

print(f"Centroids at {sheet_cm:.0e} cm^-2 in angstrom: Schr. "
      f"{10*centroid['Schr.-Poisson']:.2f}, DG(1/3) "
      f"{10*centroid['DG lam=1/3']:.2f}, classical "
      f"{10*centroid['classical']:.2f}")

# ---------- sizes of neglected effects at the larger sheet density --------
barrier, mass_ins, breakdown = 3.0, 0.5, 10.0
mobility, tail_density, tail_width = 10.0, 1e20, 0.013
field_ins = field * eps_film / eps_ins
kin_ins = hb2 / (2 * mass_ins)
exponent = 4 * barrier**1.5 / (3 * field_ins * np.sqrt(kin_ins))
soft = mass_ins / mass * np.sqrt(kin_ins / barrier)
n_peak = np.max(n_sp)
exchange = c / (4 * np.pi) * (3 * n_peak / np.pi)**(1 / 3)
z_mean = centroid["Schr.-Poisson"]
image = c / (16 * np.pi * z_mean) * (eps_film - eps_ins) / (eps_film + eps_ins)
broadening = C.hbar / (mass * C.m_e * mobility * 1e-4)
tail_sheet = tail_density * tail_width * 2 * z_mean * 1e-7
eta_peak = eta_of_log(np.log(n_peak / Nc))
print("Neglected effects at this sheet density (rough inputs):")
print(f"  inputs: barrier {barrier} eV, insulator mass {mass_ins} m_e, "
      f"breakdown {breakdown} MV/cm")
print(f"  inputs: mobility {mobility} cm2/Vs, tail {tail_density:.0e} "
      f"cm^-3/eV, width {tail_width} eV")
print(f"  insulator field {10*field_ins:.3f} MV/cm = "
      f"{10*field_ins/breakdown:.3f} of breakdown")
print(f"  tunnelling factor from the band edge at the wall 10^{-exponent/np.log(10):.1f}")
print(f"  soft-wall shift {soft:.3f} nm toward insulator")
print(f"  zero-temperature exchange at peak {exchange:.4f} eV, insulator-interface image at centroid {image:.4f} eV")
print(f"  hbar/tau {broadening:.3f} eV; lowest subband spacing "
      f"{levels[1]-levels[0]:.4f} eV")
print(f"  tail charge within twice the centroid if all tail states were filled: {tail_sheet:.2e} cm^-2 = "
      f"{100*tail_sheet/sheet_cm:.1f} %")
print(f"  eta from Schr. peak density {eta_peak:.3f}, local lam there "
      f"{lam_local(eta_peak)[0]:.4f}")
print("tests ok")
```

Running it gives:

```
Gradient coefficient lam: response integral | formula
  eta=-5.0: 0.33254 | 0.33254
  eta= 1.0: 0.22193 | 0.22193
  eta= 6.0: 0.12360 | 0.12360
V_Q error, cosine potential of amplitude kT, mu=kT unless dilute:
  period 20: 0.384 %, 40: 0.097 % (length unit hbar/sqrt(m kT))
  dilute gas, lam=1/3, period 40: 0.172 %
Film: mass 0.34 m_e, permittivity 10.0, 15.0 nm, 300 K, kT=0.02585 eV
Band density of states Nc=4.975e+18 cm^-3
Dilute smoothing length 0.850 nm at 300 K, 0.787 nm at 350 K
Sheet 1e+12 cm^-2 = 0.160 uC/cm2, film field 0.181 MV/cm
  dilute-gas expansion measure at wall 0.177
  model: centroid nm, peak at nm, highest grid-point density cm^-3, E_F-edge eV, distance %
  classical    : 4.136, 0.00, 3.321e+18, -0.0042, 61.2
  Schr.-Poisson: 5.172, 2.54, 1.755e+18, 0.0254, 0.0
  DG lam=1     : 5.405, 2.80, 1.506e+18, 0.0326, 11.7
  DG lam=1/3   : 4.926, 1.88, 1.794e+18, 0.0181, 16.7
  DG lam=1/9   : 4.616, 1.26, 2.101e+18, 0.0091, 35.5
  wall curvature of n, DG(1/3)/Schr.: 2.970; back/front Schr. 0.0922
Sheet 5e+12 cm^-2 = 0.801 uC/cm2, film field 0.905 MV/cm
  dilute-gas expansion measure at wall 4.424
  model: centroid nm, peak at nm, highest grid-point density cm^-3, E_F-edge eV, distance %
  classical    : 2.079, 0.00, 3.890e+19, 0.1192, 81.0
  Schr.-Poisson: 3.040, 1.66, 1.697e+19, 0.2159, 0.0
  DG lam=1     : 3.272, 1.68, 1.433e+19, 0.2378, 15.3
  DG lam=1/3   : 2.798, 1.14, 1.834e+19, 0.1912, 23.9
  DG lam=1/9   : 2.507, 0.76, 2.254e+19, 0.1622, 48.6
  wall curvature of n, DG(1/3)/Schr.: 2.996; back/front Schr. 0.0057
Centroids at 5e+12 cm^-2 in angstrom: Schr. 30.40, DG(1/3) 27.98, classical 20.79
Neglected effects at this sheet density (rough inputs):
  inputs: barrier 3.0 eV, insulator mass 0.5 m_e, breakdown 10.0 MV/cm
  inputs: mobility 10.0 cm2/Vs, tail 1e+20 cm^-3/eV, width 0.013 eV
  insulator field 2.320 MV/cm = 0.232 of breakdown
  tunnelling factor from the band edge at the wall 10^-47.0
  soft-wall shift 0.234 nm toward insulator
  zero-temperature exchange at peak 0.0364 eV, insulator-interface image at centroid 0.0052 eV
  hbar/tau 0.340 eV; lowest subband spacing 0.0645 eV
  tail charge within twice the centroid if all tail states were filled: 7.90e+11 cm^-2 = 15.8 %
  eta from Schr. peak density 2.381, local lam there 0.1719
tests ok
```
